Pulse-placement dose ripple of a trapezoidal scanning slit

1. Premises and conventions

A pulsed source illuminates a slit image on a wafer that moves at constant speed v. The pulse rate f is constant.
- x: coordinate on the wafer along the scan.
- d = v/f: wafer step between successive pulses.
- Pulse n (n any integer) has its slit centre at x = nd.
- s(x): fluence that one pulse delivers at distance x from the slit centre. All pulses have the same s.
- The wafer counts as at rest during each pulse.
- Every pulse whose slit covers the point x is fired, and fluences add.

The dose is then

D(x) = Σₙ s(x − nd).

Slit profile: a symmetric trapezoid of peak F, full width W at half maximum, and edge width b, with 0 < b ≤ W. Here b is the length over which the fluence rises from 0 to F:

s(x) = F for |x| ≤ (W − b)/2,
s(x) = F [(W + b)/2 − |x|]/b for (W − b)/2 ≤ |x| ≤ (W + b)/2,
s(x) = 0 for |x| ≥ (W + b)/2.

At |x| = W/2 the middle line gives F/2, as the definition of W demands.

Notation: sinc(u) = sin(πu)/(πu), sinc(0) = 1, θ = 2πx/d.

D has period d, because a shift of x by d renumbers the pulses. Write D̄ for its mean over one period and r(x) = D(x)/D̄ − 1 for the relative ripple. The first harmonic of r is α cos θ + β sin θ, with

α = (2/d) ∫₀ᵈ r cos θ dx, β = (2/d) ∫₀ᵈ r sin θ dx.

Its amplitude is A₁ = √(α² + β²), measured from the mean to the crest. The crest-to-trough value of this harmonic is 2A₁.

Result

A₁ = 2 |sinc(W/d) sinc(b/d)|.

The whole ripple vanishes if and only if W or b is a positive integer multiple of d.

Slit used for the numbers: a nearly rectangular one with W = 5 mm, b = 0.05 mm and d = 0.15 mm. Hence W/d = 33.33 and b/d = 1/3.

2. Derivation A: Fourier coefficients of the pulse train

Step A1. Unfold the period.
The complex Fourier coefficients of D are

cₖ = (1/d) ∫₀ᵈ D(x) exp(−2πikx/d) dx.

Insert the pulse sum. On one period a finite number of pulses contribute, so sum and integral may be exchanged. In term n put y = x − nd. The phase factor exp(−2πikn) equals 1, and y runs from −nd to d − nd. Over all n these intervals tile the line once. Therefore

cₖ = (1/d) ∫ s(y) exp(−2πiky/d) dy = S(k/d)/d,

where the integral covers the whole line and S(q) = ∫ s(y) exp(−2πiqy) dy.

The pulse train samples the slit's spectrum at the spatial frequencies k/d.

Step A2. Write the trapezoid as a convolution.
Let rect_L(x) be 1 for |x| < L/2 and 0 elsewhere. The convolution of rect_W and rect_b at x is the length that a window of width b, centred at x, shares with the interval from −W/2 to W/2.
- For |x| ≤ (W − b)/2 the window lies inside, and the shared length is b.
- For |x| ≥ (W + b)/2 it lies outside, and the shared length is 0.
- In between, the shared length is (W + b)/2 − |x|.

Multiplication by F/b reproduces s in all three ranges:

s = (F/b) rect_W ⊗ rect_b.

Step A3. Transform.
For one rectangle,

∫ rect_L(y) exp(−2πiqy) dy = sin(πqL)/(πq) = L sinc(qL).

The convolution theorem turns the convolution into a product:

S(q) = (F/b) · W sinc(qW) · b sinc(qb) = F W sinc(qW) sinc(qb).

Step A4. Assemble the dose.
The mean is D̄ = c₀ = FW/d. It depends on W and not on b. Since S is real and even, the terms k and −k combine into a cosine:

D(x) = (FW/d) [1 + 2 Σₖ₌₁^∞ sinc(kW/d) sinc(kb/d) cos(kθ)].

The coefficient of cos(kθ) is at most 2d²/(π²k²Wb) in magnitude, so the series converges absolutely. D is continuous because b > 0, and the series therefore equals D at every x.

Step A5. Read off the first harmonic.
For k = 1,

α = 2 sinc(W/d) sinc(b/d), β = 0,

and A₁ = |α| is the stated result.

Step A6. Zeros.
Let W = md with m a positive integer. Then sinc(kW/d) = sinc(km) = 0 for every k ≥ 1, and all harmonics vanish together. The same holds for b = md. Conversely, if neither W/d nor b/d is an integer, both sine factors at k = 1 differ from zero, and so does the first harmonic.

Numbers from route A

- First harmonic: A₁ = 1.37 % of the mean dose.
- The edge factor sinc(b/d) is 0.827. As b → 0 at the same W and d it tends to 1, and the amplitude tends to 2|sinc(W/d)| = 1.65 %.
- Second harmonic: A₂ = 2|sinc(2W/d) sinc(2b/d)| = 0.342 %. Both W/d and b/d exceed an integer by 1/3, and |sin(2π/3)| = |sin(π/3)|. The sines keep their magnitudes while the denominator grows fourfold, so A₂ = A₁/4.
- Third harmonic: zero, since 3b/d = 1.

3. Derivation B: counting pulses with ramps

This route sums the pulses in real space and obtains D(x) in closed form before any harmonic is taken.

Step B1. Split the trapezoid into four ramps.
Let R(y) = y for y > 0 and R(y) = 0 otherwise. Define

a₁ = x + (W + b)/2,
a₂ = x + (W − b)/2,
a₃ = x − (W − b)/2,
a₄ = x − (W + b)/2.

Then

s(x) = (F/b) [R(a₁) − R(a₂) − R(a₃) + R(a₄)].

From left to right, the first ramp starts the rise with slope F/b, the second stops it at height F, the third starts the fall, and the fourth stops it at zero.

Step B2. Sum one ramp over the pulses.
Fix x. Choose an integer M so large that a₄ + Md ≥ 0. The other three arguments are at least as large as a₄, so they satisfy the same condition. Pulses with n < −M have x − nd > x + Md ≥ (W + b)/2 and deliver nothing at x. The sum may start at n = −M.

For one of the four arguments, called a, put

w = a/d + M = p + g,

with p = 0, 1, 2, … the integer part and g the fractional part, 0 ≤ g < 1. Since M is an integer, g is also the fractional part of a/d. The nonnegative values of a − nd are

dg, d(g + 1), …, d(g + p).

Their sum is

T(a) = d [(p + 1)g + p(p + 1)/2].

Replace p by w − g:

T(a) = d [(w² + w)/2 + g(1 − g)/2].

Check by expansion: with w = p + g,

(w² + w)/2 = p²/2 + pg + g²/2 + p/2 + g/2.

Adding (g − g²)/2 gives p²/2 + p/2 + pg + g, which is the bracket before the replacement.

The sum thus has a smooth part, quadratic in position, and a periodic part. Write φ(u) = g(1 − g), where g is the fractional part of u. The function φ has period 1 and lies between 0 and 1/4.

Step B3. Combine the smooth parts.
Let wᵢ = aᵢ/d + M and take the signs +, −, −, +.
- Linear terms: w₁ + w₄ = w₂ + w₃, so they cancel.
- Quadratic terms: with c = x/d + M, the values w₁ and w₄ are c ± (W + b)/(2d), while w₂ and w₃ are c ± (W − b)/(2d). Hence

(w₁² − w₂² − w₃² + w₄²)/2 = [(W + b)² − (W − b)²]/(4d²) = Wb/d².

Both x and the auxiliary integer M have dropped out of the smooth part.

Step B4. Closed form of the dose.
Define

Φ(x) = φ(a₁/d) − φ(a₂/d) − φ(a₃/d) + φ(a₄/d).

Then

D(x) = (F/b) · d · [Wb/d² + Φ/2] = (FW/d) [1 + d²Φ/(2Wb)].

The four φ terms have equal means over a period and enter with two plus and two minus signs. Φ therefore has zero mean, D̄ = FW/d, and

r(x) = d²Φ(x)/(2Wb).

Since 0 ≤ φ ≤ 1/4, Φ lies between −1/2 and 1/2. This gives a bound on the complete ripple:

|r(x)| ≤ d²/(4Wb).

Step B5. Project φ on the first harmonic.
Integration by parts gives

∫₀¹ u cos(2πu) du = 0, ∫₀¹ u² cos(2πu) du = 1/(2π²),

and so

∫₀¹ u(1 − u) cos(2πu) du = −1/(2π²).

The corresponding sine integral vanishes: under u → 1 − u the factor u(1 − u) is unchanged and the sine changes sign. With the factor 2 of the harmonic's definition, the first harmonic of φ(u) is

−(1/π²) cos(2πu).

A shifted copy of φ has the equally shifted harmonic.

Step B6. Add the four shifted harmonics.
The pair a₁, a₄ gives

cos(θ + π(W + b)/d) + cos(θ − π(W + b)/d) = 2 cos θ cos(π(W + b)/d).

The pair a₂, a₃ gives 2 cos θ cos(π(W − b)/d). Their difference is

2 cos θ [cos(π(W + b)/d) − cos(π(W − b)/d)] = −4 cos θ sin(πW/d) sin(πb/d).

Multiply by −1/π² and by d²/(2Wb). The first harmonic of r is

[2d²/(π²Wb)] sin(πW/d) sin(πb/d) cos θ = 2 sinc(W/d) sinc(b/d) cos θ.

Its amplitude is the stated A₁.

Step B7. Zeros in real space.
The arguments satisfy

a₁ − a₃ = a₂ − a₄ = W, a₁ − a₂ = a₃ − a₄ = b.

If W = md, then φ(a₁/d) = φ(a₃/d) and φ(a₂/d) = φ(a₄/d), so Φ = 0 at every x. If b = md, then φ(a₁/d) = φ(a₂/d) and φ(a₃/d) = φ(a₄/d), and again Φ = 0. If neither is an integer multiple of d, the harmonic of step B6 is not zero. This proves the zero condition without a sum over harmonics.

Numbers from route B

- The flat top has length W − b = 33 d. A closed interval of this length contains at least 33 pulse positions, so D ≥ 33 F.
- The full base has length W + b = 33.67 d. An open interval of this length contains at most 34 pulse positions, so D ≤ 34 F.
- Both limits are reached: the lower at x = 0, the upper at x = d/2.
- Relative to the mean of 33.33 F, the dose runs from 1 % below to 2 % above.
- The bound d²/(4Wb) is 2.25 %, above both excursions.
- The complete crest-to-trough ripple is 3 %. The first harmonic alone has 2A₁ = 2.74 %.

4. Use of the zeros

Keep the slit and the pulse rate f = 4000 s⁻¹. The step d = 0.15 mm corresponds to v = 600 mm/s. Choose the new step dₘ = W/m with m = 33. This requires

v = fW/m = 606.1 mm/s,

an increase of 1.01 %. With equal pulses the dose is then uniform, D = 33 F.

Let the speed miss this value by a relative error η, so that d = dₘ(1 + η) and W/d = m/(1 + η). To first order W/d = m − mη. The derivative of sinc at the integer m is (−1)ᵐ/m, hence |sinc(W/d)| = |η| to first order, and

A₁ ≈ 2|η| sinc(b/dₘ) for b < dₘ.

The integer m has cancelled from the first factor. For η = 0.1 % the first-order formula gives A₁ = 0.166 %, and the full expression gives 0.166 %.

A second change keeps v and doubles f. The step becomes d/2, and the first harmonic of the new pulse train has amplitude 2|sinc(2W/d) sinc(2b/d)|. This is A₂ of the original train, here 0.342 %.

5. What each route assumes

Both routes
- Equal pulses at equal steps d, with additive fluences.
- A wafer at rest during each pulse.
- No missing pulse among those that cover the point.
- A symmetric trapezoid with 0 < b ≤ W.
- The same definition of the first harmonic and of its amplitude.

Route A
- The exchange of sum and integral, justified by the finite extent of the slit.
- The convolution theorem for two rectangles.
- For the full dose series: continuity of D and absolute convergence, both secured by b > 0.
- Step A1 does not use the trapezoid. For any integrable profile of finite extent and nonzero area, the relative first harmonic has amplitude 2|S(1/d)/S(0)|. The trapezoid enters at step A2.

Route B
- A profile made of straight segments, so that four ramps represent it. This premise enters at the first step.
- Finite arithmetic sums for the dose, without a Fourier series or a convergence argument.
- One elementary integral over a parabola, needed for the first harmonic and not for the closed form of D or for the sufficiency of the zero condition.